# The Dutta-Horn relation for thermally activated fluctuators, with its error: test program

```python
"""Dutta-Horn relation for thermally activated two-state fluctuators.

Result under test:
  gamma = 1 - [dlnS/dlnT - 1 - b] / ln(omega*tau0)   (approximate)
  gamma_DH - gamma = R / |ln(omega*tau0)|            (exact, b = 0)
  R = theta * Int x F'(E_w + theta x) sech x dx / Int F(E_w + theta x) sech x dx
S: one-sided spectrum per hertz; gamma = -dlnS/dln(omega) at fixed T;
tau = tau0 exp(E/theta): relaxation time; theta = kB*T; E: barrier energy;
F(E): variance per unit barrier energy; E_w = -theta ln(omega*tau0);
b: power of T carried by the variance (0 in the basic model).
Energies in eV, times in s, voltage variance in uV^2.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson
from scipy.linalg import expm

KB = const.k / const.e
HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR_NM = const.physical_constants["Bohr radius"][0] * 1e9

# Round, illustrative parameters for a silicon MOSFET (150 K is well below normal operation)
TAU0 = 1e-14             # s
FREQ = 10.0              # Hz
T_USE = 300.0            # K
TEMPS = [150.0, 200.0, 250.0, 300.0, 350.0, 400.0]
AREA_UM2 = 100.0
T_OX_NM = 5.0
EPS_OX = 3.9
DENSITY_CM2 = 1e9        # background fluctuators per cm^2 and eV of barrier
PEAK, E_PEAK, WIDTH = 2.0, 0.55, 0.10

cap = EPS_OX * const.epsilon_0 / (T_OX_NM * 1e-9) * AREA_UM2 * 1e-12
step_uV = const.e / cap * 1e6
n_per_eV = DENSITY_CM2 * AREA_UM2 * 1e-8
F0 = n_per_eV * step_uV**2 / 4      # equal occupation: variance = step^2/4

LOGWT = np.log(2 * np.pi * FREQ * TAU0)
ABSLOG = abs(LOGWT)
E_GRID = np.linspace(0.0, 2.5, 5001)


def probed_energy(T):
    return -KB * T * LOGWT


def peaked(center, width):
    """Background plus Gaussian peak: F, F' and F''."""
    def bump(E):
        return F0 * PEAK * np.exp(-0.5 * ((E - center) / width)**2)
    return (lambda E: F0 + bump(E),
            lambda E: -bump(E) * (E - center) / width**2,
            lambda E: bump(E) * (((E - center) / width**2)**2 - 1 / width**2))


def spectrum(f, T, dist, log_shift=0.0):
    """Sum of Lorentzians, integrated directly over barrier energy."""
    w = 2 * np.pi * f
    tau = TAU0 * np.exp(log_shift + E_GRID / (KB * T))
    return np.trapezoid(dist(E_GRID) * 4 * tau / (1 + (w * tau)**2), E_GRID) \
        if hasattr(np, "trapezoid") else \
        np.trapz(dist(E_GRID) * 4 * tau / (1 + (w * tau)**2), E_GRID)


def log_slope(func, x, h=2e-3):
    """dln(func)/dln(x), five-point central difference."""
    a, b, c, d = [np.log(func(x * np.exp(k * h))) for k in (-2, -1, 1, 2)]
    return (a - 8 * b + 8 * c - d) / (12 * h)


def exponents(spec, T, b=0.0, tau0=TAU0):
    """gamma from frequency, dlnS/dlnT, and the Dutta-Horn exponent."""
    gamma = -log_slope(lambda f: spec(f, T), FREQ)
    slope = log_slope(lambda t: spec(FREQ, t), T)
    return gamma, slope, 1 - (slope - 1 - b) / np.log(2 * np.pi * FREQ * tau0)


def gap(spec, T, **kw):
    gamma, _, gamma_dh = exponents(spec, T, **kw)
    return gamma_dh - gamma


def sech(x):
    return 1 / np.cosh(x)


# Lorentzian of one fluctuator, from its rate matrix
up, down, w_test = 0.7, 1.3, 3.0
dt = 0.005
step_matrix = expm(np.array([[-up, down], [up, -down]]) * dt)
p_up = up / (up + down)
state, corr = np.array([0.0, 1.0]), []
for _ in range(4001):
    corr.append(p_up * (state[1] - p_up))
    state = step_matrix @ state
times = dt * np.arange(4001)
numeric = 4 * simpson(np.array(corr) * np.cos(w_test * times), x=times)
tau_test = 1 / (up + down)
formula = 4 * p_up * (1 - p_up) * tau_test / (1 + (w_test * tau_test)**2)
assert abs(numeric / formula - 1) < 1e-6

# Kernel integrals
for power, value in [(0, np.pi), (2, np.pi**3 / 4), (4, 5 * np.pi**5 / 16)]:
    integral = 2 * quad(lambda x: x**power * sech(x), 0, 60, limit=200)[0]
    assert abs(integral / value - 1) < 1e-8
a_test = 0.6
integral = 2 * quad(lambda x: np.cosh(a_test * x) * sech(x), 0, 80, limit=200)[0]
assert abs(integral * np.cos(np.pi * a_test / 2) / np.pi - 1) < 1e-8

# Gradient expansion of S on a broad peak, centred on the probed energy
theta = KB * T_USE
E_use = probed_energy(T_USE)
broad_w = 0.4
F, dF, d2F = peaked(E_use, broad_w)
scaled = FREQ * spectrum(FREQ, T_USE, F) / theta
left_over = scaled - F(E_use) - np.pi**2 / 8 * theta**2 * d2F(E_use)
fourth = 5 * np.pi**4 / 384 * theta**4 * 3 * F0 * PEAK / broad_w**4
assert abs(left_over / fourth - 1) < 0.05      # next order is about 2 percent

# Leading remainder, without and with a spread of ln(tau0)
barrier_eV, mass, depth_nm = 3.0, 0.4, 0.5
decay = 2 * np.sqrt(2 * mass * barrier_eV / HARTREE)      # per bohr
log_spread = decay * depth_nm / BOHR_NM
nodes, weights = np.polynomial.legendre.leggauss(16)


def depth_spectrum(dist):
    return lambda f, T: sum(0.5 * q * spectrum(f, T, dist, 0.5 * log_spread * u)
                            for u, q in zip(nodes, weights))


curv = theta**2 * d2F(E_use) / F(E_use)
R_plain = ABSLOG * gap(lambda f, T: spectrum(f, T, F), T_USE)
R_depth = ABSLOG * gap(depth_spectrum(F), T_USE)
assert abs(R_plain / (np.pi**2 / 4 * curv) - 1) < 0.05
assert abs(R_depth / ((np.pi**2 / 4 + log_spread**2 / 12) * curv) - 1) < 0.10

# Leading exponent on the flank of a broad peak
F, dF, _ = peaked(E_use - 0.3, broad_w)
gamma = exponents(lambda f, T: spectrum(f, T, F), T_USE)[0]
assert abs((gamma - 1) / (theta * dF(E_use) / F(E_use)) - 1) < 0.05

# Linear distribution: relation exact; exponential one: known remainder
assert abs(gap(lambda f, T: spectrum(f, T, lambda E: 1 + 3 * E), T_USE)) < 1e-7
rate = 10.0
gamma, _, gamma_dh = exponents(
    lambda f, T: spectrum(f, T, lambda E: np.exp(rate * E)), T_USE)
z = np.pi * rate * theta / 2
assert abs(gamma - 1 - rate * theta) < 1e-7
assert abs(gamma_dh - gamma - z * np.tan(z) / ABSLOG) < 1e-7

# Exact remainder on the worked example
F, dF, d2F = peaked(E_PEAK, WIDTH)


def basic(f, T):
    return spectrum(f, T, F)


def remainder(T):
    th, E = KB * T, probed_energy(T)
    top = quad(lambda x: x * dF(E + th * x) * sech(x), -35, 35,
               points=[0], limit=300)[0]
    bottom = quad(lambda x: F(E + th * x) * sech(x), -35, 35,
                  points=[0], limit=300)[0]
    return th * top / bottom


for T in TEMPS:
    assert abs(gap(basic, T) - remainder(T) / ABSLOG) < 1e-6

# Asymmetric wells: flat distribution of the asymmetry, explicit double sum
E_coarse = np.linspace(0, 2.5, 626)[:, None]
asym = np.linspace(-1.2, 1.2, 241)[None, :]


def asym_spectrum(dist):
    def spec(f, T):
        half = asym / (2 * KB * T)
        tau = TAU0 * np.exp(E_coarse / (KB * T)) / np.cosh(half)
        w = 2 * np.pi * f
        return np.sum(dist(E_coarse) * sech(half)**2 * 4 * tau
                      / (1 + (w * tau)**2))
    return spec


flat = asym_spectrum(lambda E: np.ones_like(E))
for T in (200.0, 300.0):
    gamma, slope, gamma_dh = exponents(flat, T, b=1.0)
    assert abs(gamma - 1) < 1e-5 and abs(slope - 2) < 1e-5
    assert abs(gamma_dh - 1) < 1e-5


def worst(spec, **kw):
    return max(abs(gap(spec, T, **kw)) for T in TEMPS)


gap_basic = worst(basic)
gap_asym0 = worst(asym_spectrum(F))
gap_asym1 = worst(asym_spectrum(F), b=1.0)
assert gap_asym1 < 0.5 * gap_asym0
gap_depth = worst(depth_spectrum(F))
quantum = 0.05           # eV, rough vibrational quantum at the barrier top


def wigner_spectrum(f, T):
    return spectrum(f, T, F, -np.log(1 + (quantum / (KB * T))**2 / 24))


gap_wigner = worst(wigner_spectrum)
gap_tau = worst(basic, tau0=10 * TAU0)
crossover = quantum / (2 * np.pi * KB)

# Finite number of fluctuators: random barriers, flat distribution
rng = np.random.default_rng(7)
count = int(round(n_per_eV * 40 * theta))
barriers = E_use + theta * rng.uniform(-20, 20, size=(2000, count))


def random_spectrum(f, T):
    tau = TAU0 * np.exp(barriers / (KB * T))
    return np.sum(4 * tau / (1 + (2 * np.pi * f * tau)**2), axis=1)


g_mc, _, dh_mc = exponents(random_spectrum, T_USE)
std_gamma = np.sqrt(2 / (3 * n_per_eV * theta)) / np.pi
std_gap = np.sqrt((np.pi**2 / 18 + 2 / 3) / (n_per_eV * theta)) / np.pi / ABSLOG
# sampling error about 2 percent, ratio linearization a few percent
assert abs(np.std(g_mc) / std_gamma - 1) < 0.10
assert abs(np.std(dh_mc - g_mc) / std_gap - 1) < 0.10

field = 1.0 / (T_OX_NM * 1e-7) / 1e6       # 1 V across the oxide, MV/cm
field_shift = 1.0 * 0.1 / T_OX_NM          # one charge moved by 0.1 nm, eV

print(f"attempt time tau0 = {TAU0:.1e} s")
print(f"frequency = {FREQ:.0f} Hz")
print(f"ln(omega tau0) = {LOGWT:.3f}")
print(f"gate area = {AREA_UM2:.0f} um^2")
print(f"oxide thickness = {T_OX_NM:.1f} nm, permittivity ratio = {EPS_OX}")
print(f"background density = {DENSITY_CM2:.1e} per cm^2 per eV")
print(f"background fluctuators in device = {n_per_eV:.0f} per eV")
print(f"threshold step per charge = {step_uV:.4f} uV")
print(f"background F0 = {F0:.3f} uV^2/eV")
print(f"peak: height {PEAK:.1f} F0, centre {E_PEAK} eV, width {WIDTH} eV")
print(f"temperature probing the peak = {E_PEAK / (KB * ABSLOG):.1f} K")
print(f"kB T at 300 K = {theta:.5f} eV")
print(f"E_w at 300 K = {E_use:.4f} eV = {E_use / HARTREE:.5f} hartree")
print("T[K] E_w[eV] S[uV^2/Hz] fS/kT[uV^2/eV] F(E_w)[uV^2/eV]")
rows = []
for T in TEMPS:
    S, E = basic(FREQ, T), probed_energy(T)
    rows.append((T, *exponents(basic, T), remainder(T)))
    print(f"{T:.0f} {E:.4f} {S:.5f} {FREQ * S / (KB * T):.3f} {F(E):.3f}")
print("T[K] gamma dlnS/dlnT gamma_DH gamma_DH-gamma R")
for T, g, s, d, r in rows:
    print(f"{T:.0f} {g:.4f} {s:.4f} {d:.4f} {d - g:.5f} {r:.4f}")
print("Largest |gamma_DH - gamma| over the six temperatures:")
print(f"  basic model = {gap_basic:.5f}")
print(f"  asymmetric wells, b = 0 used = {gap_asym0:.5f}")
print(f"  asymmetric wells, b = 1 used = {gap_asym1:.5f}")
print(f"  trap-depth spread = {gap_depth:.5f}")
print(f"  Wigner factor in the rate = {gap_wigner:.5f}")
print(f"  tau0 taken ten times too long = {gap_tau:.5f}")
print(f"tunnel barrier = {barrier_eV} eV, mass = {mass} electron masses")
print(f"depth range = {depth_nm} nm, full spread of ln tau0 = {log_spread:.3f}")
print(f"variance of ln tau0 = {log_spread**2 / 12:.3f}")
print(f"vibrational quantum = {quantum} eV, crossover = {crossover:.1f} K")
print(f"scatter of gamma, flat F, 300 K: formula = {std_gamma:.4f}")
print(f"scatter of gamma, flat F, 300 K: sampled = {np.std(g_mc):.4f}")
print(f"scatter of gamma_DH-gamma: formula = {std_gap:.5f}")
print(f"scatter of gamma_DH-gamma: sampled = {np.std(dh_mc - g_mc):.5f}")
print(f"oxide field at 1 V = {field:.1f} MV/cm")
print(f"barrier shift for 0.1 nm charge motion = {field_shift:.3f} eV")
print("ALL CHECKS PASSED")
```

Output:

```
attempt time tau0 = 1.0e-14 s
frequency = 10 Hz
ln(omega tau0) = -28.096
gate area = 100 um^2
oxide thickness = 5.0 nm, permittivity ratio = 3.9
background density = 1.0e+09 per cm^2 per eV
background fluctuators in device = 1000 per eV
threshold step per charge = 0.2320 uV
background F0 = 13.455 uV^2/eV
peak: height 2.0 F0, centre 0.55 eV, width 0.1 eV
temperature probing the peak = 227.2 K
kB T at 300 K = 0.02585 eV
E_w at 300 K = 0.7263 eV = 0.02669 hartree
T[K] E_w[eV] S[uV^2/Hz] fS/kT[uV^2/eV] F(E_w)[uV^2/eV]
150 0.3632 0.02376 18.384 18.153
200 0.4842 0.05979 34.693 35.129
250 0.6053 0.07692 35.705 36.552
300 0.7263 0.05160 19.961 19.140
350 0.8474 0.04261 14.127 13.778
400 0.9684 0.04651 13.495 13.459
T[K] gamma dlnS/dlnT gamma_DH gamma_DH-gamma R
150 1.0622 2.7713 1.0630 0.00086 0.0242
200 1.0649 2.7992 1.0640 -0.00086 -0.0242
250 0.9329 -0.9301 0.9313 -0.00156 -0.0438
300 0.8721 -2.5265 0.8745 0.00242 0.0679
350 0.9665 0.1145 0.9685 0.00195 0.0547
400 0.9973 0.9325 0.9976 0.00035 0.0097
Largest |gamma_DH - gamma| over the six temperatures:
  basic model = 0.00242
  asymmetric wells, b = 0 used = 0.03720
  asymmetric wells, b = 1 used = 0.00228
  trap-depth spread = 0.00419
  Wigner factor in the rate = 0.00305
  tau0 taken ten times too long = 0.00879
tunnel barrier = 3.0 eV, mass = 0.4 electron masses
depth range = 0.5 nm, full spread of ln tau0 = 5.612
variance of ln tau0 = 2.625
vibrational quantum = 0.05 eV, crossover = 92.3 K
scatter of gamma, flat F, 300 K: formula = 0.0511
scatter of gamma, flat F, 300 K: sampled = 0.0505
scatter of gamma_DH-gamma: formula = 0.00246
scatter of gamma_DH-gamma: sampled = 0.00249
oxide field at 1 V = 2.0 MV/cm
barrier shift for 0.1 nm charge motion = 0.020 eV
ALL CHECKS PASSED
```
